# Resta's Thomas-Fermi Screening of a Point Charge in a Semiconductor: a numerical check

```python
"""Thomas-Fermi screening of a point charge Z in a semiconductor (Resta model).

Result under test: the screening charge ends at R, where sinh(qR)/(qR) = eps.
  r < R: phi = (Z/r) sinh(q(R-r))/sinh(qR) + Z/(eps R);  r > R: phi = Z/(eps r)
Symbols (Hartree atomic units inside the program):
  n0 mean valence density, kF Fermi wave number, EF = kF^2/2 Fermi energy,
  q screening wave number with q^2 = 4 kF/pi, eps electronic dielectric constant,
  phi electrostatic potential, A multiplier fixing the screening charge.
Example: unit charge in GaN, with rough typical material parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, nnls

pi = np.pi
NM = const.physical_constants["Bohr radius"][0] * 1e9
EV = const.physical_constants["Hartree energy in eV"][0]

# Rough typical GaN inputs
a_nm, c_nm = 0.319, 0.519
eps, eps_lattice, mass = 5.3, 9.5, 0.20
temperature, carriers_cm3 = 300.0, 1e17
cell_nm3 = np.sqrt(3) / 2 * a_nm**2 * c_nm
n0_nm3 = 16 / cell_nm3
n0 = n0_nm3 * NM**3
kF = (3 * pi**2 * n0) ** (1 / 3)
EF = kF**2 / 2
q = np.sqrt(4 * kF / pi)


def edge_radius(q_value, eps_value):
    return brentq(lambda x: np.sinh(x) - eps_value * x, 1e-3, 60) / q_value


R = edge_radius(q, eps)


def potential(r, q_value=q, eps_value=eps, edge=R):
    if r >= edge:
        return 1 / (eps_value * r)
    return (np.sinh(q_value * (edge - r)) / (r * np.sinh(q_value * edge))
            + 1 / (eps_value * edge))


def density(r):
    return q**2 / (4 * pi) * np.sinh(q * (R - r)) / (r * np.sinh(q * R))


# Density and its response from counting plane waves in a periodic box
box = 2 * pi * 40 / kF
m = np.arange(-46, 47)
m2 = m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2


def counted_density(energy):
    return 2 * np.count_nonzero(m2 < 2 * energy * (box / (2 * pi))**2) / box**3


q2_counted = 4 * pi * (counted_density(1.1 * EF)
                       - counted_density(0.9 * EF)) / (0.2 * EF)
assert abs(counted_density(EF) / n0 - 1) < 0.005
assert abs(q2_counted / q**2 - 1) < 0.01  # lattice-count noise

# Energy minimization on spherical shells; R is not supplied to the minimizer
h, shells = 0.025, 240
walls = h * np.arange(shells + 1)
mid = (walls[1:] + walls[:-1]) / 2
volume = 4 * pi / 3 * np.diff(walls**3)
inv_r = 2 * pi * np.diff(walls**2) / volume
index = np.arange(shells)
coulomb = inv_r[np.maximum(index[:, None], index[None, :])]
matrix = coulomb + np.diag(4 * pi / q**2 / volume)
Q = 1 - 1 / eps
penalty = 1e4
chol = np.linalg.cholesky(matrix + penalty)
charge, _ = nnls(chol.T, np.linalg.solve(chol, inv_r + penalty * Q))
numeric_density = charge / volume
occupied = numeric_density > 1e-9
edge_numeric = walls[np.flatnonzero(occupied)[-1] + 1]
A_numeric = np.mean((inv_r - matrix @ charge)[occupied])
assert abs(edge_numeric - R) < 2 * h  # shell width limits the edge
assert abs(A_numeric * eps * R - 1) < 0.01
for i in np.flatnonzero((mid > 0.2 * R) & (mid < 0.8 * R)):
    assert abs(numeric_density[i] / density(mid[i]) - 1) < 0.01


def sphere_minimum(radius):
    """Minimum energy in a given sphere when either sign of density is allowed."""
    k = int(round(radius / h))
    system = np.ones((k + 1, k + 1))
    system[:k, :k] = matrix[:k, :k]
    system[k, k] = 0
    w = np.linalg.solve(system, np.append(inv_r[:k], Q))[:k]
    return w @ matrix[:k, :k] @ w / 2 - inv_r[:k] @ w, w[-1] / volume[k - 1]


E_small, rim_small = sphere_minimum(0.7 * R)
E_edge, rim_edge = sphere_minimum(R)
E_large, rim_large = sphere_minimum(1.6 * R)
assert E_small > E_edge > E_large
assert rim_small > 0 > rim_large
assert abs(rim_edge) < 0.1 * rim_small

# Potential and enclosed charge by direct integration of the density
screening = quad(lambda r: 4 * pi * r**2 * density(r), 0, R)[0]
assert abs(screening - Q) < 1e-8
for r0 in (0.3 * R, 0.7 * R, 1.4 * R):
    top = min(r0, R)
    inner = quad(lambda r: 4 * pi * r**2 * density(r), 0, top)[0] / r0
    outer = quad(lambda r: 4 * pi * r * density(r), top, R)[0]
    assert abs(1 / r0 - inner - outer - potential(r0)) < 1e-8


# Wave-number-dependent dielectric function
def eps_k(k):
    return (k**2 + q**2) / (k**2 + q**2 / eps * np.sin(k * R) / (k * R))


for k in (0.1, 0.7, 1.5, 4.0):
    cloud = quad(lambda r: 4 * pi * r * density(r) * np.sin(k * r) / k, 0, R)[0]
    assert abs(1 / (1 - cloud) / eps_k(k) - 1) < 1e-7

# Volume integral of the short-range core potential
W = 4 * pi * ((1 - 1 / eps) / q**2 - R**2 / (6 * eps))
W_direct = quad(lambda r: 4 * pi * r**2 * (potential(r) - 1 / (eps * r)),
                1e-12, R)[0]
assert abs(W_direct / W - 1) < 1e-7

# Limits: metal and vanishing polarizability
R_metal = edge_radius(q, 1e8)
for r0 in (0.5 / q, 2 / q):
    assert abs(potential(r0, q, 1e8, R_metal) * r0 / np.exp(-q * r0) - 1) < 1e-6
assert edge_radius(q, 1.001) < 0.1 * R
x_grid = np.linspace(0.01, 20, 2000)
assert np.all(np.diff(np.sinh(x_grid) / x_grid) > 0)


# Full nonlinear Thomas-Fermi response, integrated inward from the edge
def nonlinear_radius(Z):
    def rhs(r, y):
        filling = max(1 + y[0] / (r * EF), 0.0)
        return [y[1], 4 * pi * n0 * r * (filling**1.5 - 1)]

    def mismatch(edge):
        end = 1e-6
        sol = solve_ivp(rhs, (edge, end), [0, -Z / (eps * edge)],
                        rtol=1e-8, atol=1e-11)
        return (sol.y[0, -1] - end * sol.y[1, -1]) / Z - 1

    return brentq(mismatch, 0.6 * R, 1.3 * R, xtol=1e-6)


R_plus, R_minus, R_weak = [nonlinear_radius(Z) for Z in (1.0, -1.0, 0.01)]
assert R_plus < R < R_minus
assert abs(R_weak / R - 1) < 0.005
assert abs(R_weak - R) < 0.2 * abs(R_plus - R)
r_nonlinear = brentq(lambda r: 4 * pi / q**2 * density(r) - EF, 1e-3, R)


# Exchange: response from the curvature of the energy density
def energy_density(n):
    return (0.3 * (3 * pi**2)**(2 / 3) * n**(5 / 3)
            - 0.75 * (3 / pi)**(1 / 3) * n**(4 / 3))


d = 1e-3 * n0
curvature = (energy_density(n0 + d) - 2 * energy_density(n0)
             + energy_density(n0 - d)) / d**2
q_exchange = q / np.sqrt(1 - 1 / (pi * kF))
assert abs(np.sqrt(4 * pi / curvature) / q_exchange - 1) < 1e-4
R_exchange = edge_radius(q_exchange, eps)

# Free-electron response at wave number q relative to its local limit
lindhard = quad(lambda p: p * np.log(abs((p + q / 2) / (p - q / 2))),
                0, kF, points=[q / 2])[0] / (q * kF)
s = q / (2 * kF)
lindhard_formula = 0.5 + (1 - s**2) / (4 * s) * np.log((1 + s) / (1 - s))
assert abs(lindhard - lindhard_formula) < 1e-6

# Other neglected effects and the donor core shift
R_3d = edge_radius(q * (18 / 8)**(1 / 6), eps)
R_low, R_high = edge_radius(q, 0.95 * eps), edge_radius(q, 1.05 * eps)
R_lattice = edge_radius(q, eps_lattice)
donor_radius = eps_lattice / mass
binding = mass / (2 * eps_lattice**2)
shift_contact = W / (pi * donor_radius**3)
shift = quad(lambda r: 4 * r**2 * (potential(r) - 1 / (eps * r))
             * np.exp(-2 * r / donor_radius) / donor_radius**3, 1e-12, R,
             epsabs=1e-14)[0]
assert 0.9 < shift / shift_contact < 1
kT = const.k * temperature / const.e / EV
carriers = carriers_cm3 * 1e-21 * NM**3
debye = np.sqrt(eps_lattice * kT / (4 * pi * carriers))
band_density = 2 * (mass * kT / (2 * pi))**1.5

print("INPUTS: GaN, rough typical values")
print(f"lattice constants a, c: {a_nm:.3f}, {c_nm:.3f} nm")
print(f"electronic dielectric constant: {eps:.1f}")
print(f"dielectric constant with lattice: {eps_lattice:.1f}")
print(f"electron mass: {mass:.2f} free-electron masses")
print(f"temperature: {temperature:.0f} K; carriers: {carriers_cm3:.0e} cm^-3")
print("SCREENING")
print(f"cell volume: {cell_nm3:.5f} nm^3 (16 valence electrons)")
print(f"valence density n0: {n0_nm3:.1f} nm^-3")
print(f"Fermi wave number kF: {kF/NM:.2f} nm^-1")
print(f"Fermi energy EF: {EF*EV:.2f} eV")
print(f"screening wave number q: {q/NM:.2f} nm^-1")
print(f"screening length 1/q: {NM/q:.4f} nm")
print(f"product qR: {q*R:.4f}")
print(f"screening radius R: {R*NM:.4f} nm = {R:.3f} bohr")
print(f"ideal bond length 3c/8: {3*c_nm/8:.4f} nm")
print(f"screening charge: {screening:.4f} e")
print(f"constant A = phi(R): {potential(R)*EV:.3f} V")
for r_nm in (0.02, 0.05, 0.10, 0.15):
    r0 = r_nm / NM
    print(f"r={r_nm:.2f} nm: phi={potential(r0)*EV:.3f} V, "
          f"eps(r)={1/(r0*potential(r0)):.3f}")
for k_nm in (5, 10, 20, 40):
    print(f"k={k_nm} nm^-1: eps(k)={eps_k(k_nm*NM):.3f}")
print("NUMERICAL MINIMIZATION")
print(f"shell width: {h*NM:.5f} nm; edge found: {edge_numeric*NM:.4f} nm")
print(f"multiplier found: {A_numeric*EV:.3f} V")
print(f"energy, sphere 0.7R minus sphere R: {(E_small-E_edge)*EV:.4f} eV")
print(f"energy, sphere 1.6R minus sphere R: {(E_large-E_edge)*EV:.4f} eV")
print(f"q^2 counted / q^2 formula: {q2_counted/q**2:.4f}")
print("DONOR CORE SHIFT")
print(f"core integral W: {W*EV*NM**3:.5f} eV nm^3")
print(f"donor radius: {donor_radius*NM:.2f} nm")
print(f"hydrogenic binding: {binding*EV*1000:.1f} meV")
print(f"added binding, contact form: {shift_contact*EV*1000:.3f} meV")
print(f"added binding, full envelope: {shift*EV*1000:.3f} meV")
print("NEGLECTED EFFECTS")
print(f"phi-A equals EF at r: {r_nonlinear*NM:.4f} nm")
print(f"nonlinear R, charge +1: {R_plus*NM:.4f} nm")
print(f"nonlinear R, charge -1: {R_minus*NM:.4f} nm")
print(f"nonlinear R, charge +0.01: {R_weak*NM:.4f} nm")
print(f"R with exchange: {R_exchange*NM:.4f} nm")
print(f"electron-gas response at k=q / local: {lindhard:.3f}")
print(f"R with Ga 3d counted as valence: {R_3d*NM:.4f} nm")
print(f"R for eps -5%, +5%: {R_low*NM:.4f}, {R_high*NM:.4f} nm")
print(f"R if lattice constant misused: {R_lattice*NM:.4f} nm")
print(f"phi at 1 nm, electrons only: {EV*NM/eps:.3f} V")
print(f"phi at 1 nm, with lattice: {EV*NM/eps_lattice:.3f} V")
print(f"Debye length of free carriers: {debye*NM:.1f} nm")
print(f"carriers / band density of states: {carriers/band_density:.3f}")
print("checks complete")
```

Running it gives:

```
INPUTS: GaN, rough typical values
lattice constants a, c: 0.319, 0.519 nm
electronic dielectric constant: 5.3
dielectric constant with lattice: 9.5
electron mass: 0.20 free-electron masses
temperature: 300 K; carriers: 1e+17 cm^-3
SCREENING
cell volume: 0.04574 nm^3 (16 valence electrons)
valence density n0: 349.8 nm^-3
Fermi wave number kF: 21.80 nm^-1
Fermi energy EF: 18.10 eV
screening wave number q: 22.90 nm^-1
screening length 1/q: 0.0437 nm
product qR: 3.6586
screening radius R: 0.1598 nm = 3.019 bohr
ideal bond length 3c/8: 0.1946 nm
screening charge: 0.8113 e
constant A = phi(R): 1.701 V
r=0.02 nm: phi=47.196 V, eps(r)=1.526
r=0.05 nm: phi=10.811 V, eps(r)=2.664
r=0.10 nm: phi=3.065 V, eps(r)=4.698
r=0.15 nm: phi=1.812 V, eps(r)=5.297
k=5 nm^-1: eps(k)=4.830
k=10 nm^-1: eps(k)=3.857
k=20 nm^-1: eps(k)=2.321
k=40 nm^-1: eps(k)=1.326
NUMERICAL MINIMIZATION
shell width: 0.00132 nm; edge found: 0.1601 nm
multiplier found: 1.701 V
energy, sphere 0.7R minus sphere R: 0.0660 eV
energy, sphere 1.6R minus sphere R: -0.0245 eV
q^2 counted / q^2 formula: 1.0022
DONOR CORE SHIFT
core integral W: 0.01347 eV nm^3
donor radius: 2.51 nm
hydrogenic binding: 30.2 meV
added binding, contact form: 0.270 meV
added binding, full envelope: 0.260 meV
NEGLECTED EFFECTS
phi-A equals EF at r: 0.0353 nm
nonlinear R, charge +1: 0.1506 nm
nonlinear R, charge -1: 0.1741 nm
nonlinear R, charge +0.01: 0.1596 nm
R with exchange: 0.1359 nm
electron-gas response at k=q / local: 0.902
R with Ga 3d counted as valence: 0.1396 nm
R for eps -5%, +5%: 0.1567, 0.1627 nm
R if lattice constant misused: 0.1936 nm
phi at 1 nm, electrons only: 0.272 V
phi at 1 nm, with lattice: 0.152 V
Debye length of free carriers: 11.7 nm
carriers / band density of states: 0.045
checks complete
```
